## Constant viscosity in Kao's cylindrical oxide stress

I take a long silicon pillar of core radius $a$, with oxide out to $b$. The silicon is rigid, the oxide is incompressible and purely viscous, there is no axial flow, and the outer surface is traction-free. Tension is positive in $\sigma$, compression is positive in $p$.

**Where the assumption enters.** The interface recedes at speed $v$, and each silicon volume becomes $\beta$ oxide volumes. Hence $u=c/r$ with $c=(\beta-1)av$. This step uses no viscosity. The shear stress $\tau=(\sigma_{\theta\theta}-\sigma_{rr})/2$ does:

$$\tau=\frac{2\eta c}{r^2},\qquad \frac{d\sigma_{rr}}{dr}=\frac{2\tau}{r},\qquad \sigma_{rr}(b)=0 .$$

With constant $\eta=\eta_0$ I get

$$\sigma_{rr}(a)=-2\eta_0c\left(\frac1{a^2}-\frac1{b^2}\right),\qquad p=-\frac{2\eta_0c}{b^2}.$$

The pressure is uniform and tensile. In a hole, $c<0$ and $b<a$: the interface stress stays compressive and $p$ becomes compressive. The stresses enter the rates as $k=k_0e^{-|\sigma_{rr}(a)|V_k/k_BT}$ and $D=D_0e^{-pV_d/k_BT}$.

**Dropping it.** I let the oxide shear-thin by Eyring's law, $\eta=\eta_0(\tau/\tau_c)/\sinh(\tau/\tau_c)$. Then

$$\tau=\tau_c\,\mathrm{arsinh}\,X,\qquad X(r)=\frac{2\eta_0c}{\tau_cr^2}.$$

Since $dX/X=-2\,dr/r$, the force balance on the pillar integrates to

$$|\sigma_{rr}(a)|=\tau_c\int_{X_b}^{X_a}\frac{\mathrm{arsinh}X}{X}\,dX ,$$

where $X_a=X(a)$ and $X_b=X(b)$. Inserting $\mathrm{arsinh}X=X-X^3/6+\dots$ gives the first correction:

$$|\sigma_{rr}(a)|=\tau_c(X_a-X_b)\left[1-\frac{X_a^2+X_aX_b+X_b^2}{18}+\dots\right].$$

**Size for the pillar.** I read 200 nm as the initial diameter and take dry oxidation at 950 °C. My model inputs are all assumed: $\beta=$ 2.25, $v=$ 0.002 nm/s, $\eta_0=$ 10¹⁴ Pa s, $\tau_c=$ 1 GPa, $V_k=$ 0.01 nm³, and a present core radius of 90 nm. Starting from bare silicon of radius $R_0$, volume conservation, $b^2=a^2+\beta(R_0^2-a^2)$, gives $b=$ 111 nm.

I find $X_a=$ 5.56 and $X_b=$ 3.64. The cubic term subtracts 3.57 times the Newtonian stress, so truncating there would even reverse the sign. The series for $\mathrm{arsinh}X$ converges only for $|X|\le1$; at this geometry and speed that requires $\eta_0\le$ 1.80 × 10¹³ Pa s. I therefore need the full integral:

| At the same $v$ | Constant $\eta$ | Eyring |
|---|---:|---:|
| $\lvert\sigma_{rr}(a)\rvert$ (GPa) | 1.92 | 0.936 |
| $k/k_0$ | 0.321 | 0.574 |
| $p(a)$ (GPa) | −3.64 | −1.48 |
| $p(b)$ (GPa) | −3.64 | −2.00 |

Shear thinning lowers the interface stress by 51.2 percent and weakens the reaction retardation. It also removes the uniform pressure: $p=-\sigma_{rr}-\tau$ now varies with $r$, so for $V_d\neq0$ the diffusivity does too. For this model pillar I keep $u=c/r$, but replace both constant-viscosity stress formulas.